# Special displaced supercells for thermal band gaps: mode signs and cell size: a numerical check

```python
"""
Result under test: one supercell displaced by +sigma or -sigma along every
phonon mode reproduces the thermal average of an electronic gap to second
order, once the mode signs cancel the products of different branches.

Model: cubic cell of edge a, cation at the corner, anion at the centre.
N: cells per edge (odd), Np = N^3.  q: wavevector (1/nm).
y: displacement amplitude of the six Cartesian coordinates (nm).
columns: thermal amplitude vector of each branch, M^(-1/2) e sigma.
kernel: matrix L(q) in  gap shift = (1/Np) sum_q y^T L(q) y.
Energies in eV, lengths in nm, masses in atomic mass units.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigvalsh
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import eigsh

a = 0.33
masses = np.repeat([120.0, 32.0], 3)
k_ab, k_like = 400.0, 200.0
gap0, temperature = 3.6, 300.0
hop = {"c": 1.3, "v": 0.3}
onsite_strength = {"c": 3.0, "v": -2.0}
hop_sign = {"c": -1.0, "v": 1.0}
onsite_decay, hop_decay = 5.0, 6.0

kB = sc.k / sc.e
hbar_unit = sc.hbar * np.sqrt(sc.e / 1e-18 / sc.atomic_mass) / sc.e
ab_bonds = a * np.array(list(itertools.product((-0.5, 0.5), repeat=3)))
like_bonds = a * np.eye(3)
d_ab = np.linalg.norm(ab_bonds[0])
ab_units = ab_bonds / d_ab
sign_table = np.array([(1,) + s for s in
                       itertools.product((1, -1), repeat=5)], float)


def pair_form(q, ab_mats, cation_mats, anion_mats):
    """Matrix F(q): sum over bonds of delta.K.delta = sum_q y.F.y"""
    F = np.zeros((len(q), 6, 6))
    for d, K in zip(ab_bonds, ab_mats):
        c = np.cos(q @ d)[:, None, None]
        F[:, :3, :3] += K
        F[:, 3:, 3:] += K
        F[:, :3, 3:] -= c * K
        F[:, 3:, :3] -= c * K
    for d, KA, KB in zip(like_bonds, cation_mats, anion_mats):
        c = (2 - 2 * np.cos(q @ d))[:, None, None]
        F[:, :3, :3] += c * KA
        F[:, 3:, 3:] += c * KB
    return F


def curvature(d, decay):
    """Second derivative of exp(-decay*(|d+delta|-|d|)) in delta"""
    n = d / np.linalg.norm(d)
    P = np.outer(n, n)
    return decay**2 * P - decay / np.linalg.norm(d) * (np.eye(3) - P)


def modes(q, T):
    """Phonon energies and thermal amplitude columns"""
    ab = [k_ab * np.outer(n, n) for n in ab_units]
    like = [k_like * np.outer(n, n) for n in np.eye(3)]
    D = pair_form(q, ab, like, like) / np.sqrt(np.outer(masses, masses))
    lam, e = np.linalg.eigh(D)
    live = lam > 1e-8
    lam_safe = np.where(live, lam, 1.0)
    energy = hbar_unit * np.sqrt(lam_safe)
    var = energy / np.tanh(energy / (2 * kB * T)) / (2 * lam_safe)
    sigma = np.where(live, np.sqrt(var), 0.0)
    columns = e / np.sqrt(masses)[None, :, None] * sigma[:, None, :]
    return np.where(live, energy, 0.0), columns, lam


def dilatation_vectors(q):
    local = np.sin(q @ ab_bonds.T) @ ab_units
    axial = 2 * np.sin(q * a)
    return local, axial


def fan_parts(q, band):
    """Real vector g with <q|H1|0> = i g.y/sqrt(Np), and edge depth"""
    local, axial = dilatation_vectors(q)
    g_hop = -hop_sign[band] * hop[band] * hop_decay * axial
    g_site = -onsite_strength[band] * onsite_decay * local
    pair = (g_hop, g_site) if band == "c" else (g_site, g_hop)
    depth = hop[band] * (6 - 2 * np.cos(q * a).sum(1))
    return np.concatenate(pair, axis=1), np.where(depth > 1e-12,
                                                   depth, np.inf)


def gap_kernel(q):
    total = np.zeros((len(q), 6, 6))
    zero = [np.zeros((3, 3))] * 3
    for band, factor in (("c", 1.0), ("v", -1.0)):
        ab = [onsite_strength[band] * curvature(d, onsite_decay)
              for d in ab_bonds]
        like = [2 * hop_sign[band] * hop[band] * curvature(d, hop_decay)
                for d in like_bonds]
        mats = (like, zero) if band == "c" else (zero, like)
        g, depth = fan_parts(q, band)
        fan = g[:, :, None] * g[:, None, :] / depth[:, None, None]
        total += factor * (0.5 * pair_form(q, ab, *mats)
                           + hop_sign[band] * fan)
    return total


def half_grid(N):
    """One member of each pair (q, -q), zone centre excluded"""
    h = N // 2
    n = np.array(list(itertools.product(range(-h, h + 1), repeat=3)))
    n = n[N**3 // 2 + 1:]
    return n, 2 * np.pi * n / (N * a)


gamma_q = np.zeros((1, 3))
kernel_gamma = gap_kernel(gamma_q)[0]


def thermal_shift(N, T):
    q = half_grid(N)[1]
    W = modes(q, T)[1]
    W0 = modes(gamma_q, T)[1][0]
    half = ((gap_kernel(q) @ W) * W).sum()
    return (2 * half + ((kernel_gamma @ W0) * W0).sum()) / N**3


def displacement(N, n, y, y0):
    """Real-space displacements from amplitudes on half of the grid"""
    q = 2 * np.pi * n / (N * a)
    wave = np.array(y, complex)
    wave[:, 3:] *= np.exp(1j * q.sum(1) * a / 2)[:, None]
    field = np.zeros((N, N, N, 6), complex)
    field[tuple((n % N).T)] = wave
    field[tuple((-n % N).T)] = wave.conj()
    field[0, 0, 0] = y0
    return np.fft.ifftn(field, axes=(0, 1, 2)).real * N**1.5


def ab_lengths(u, stretch=1.0):
    for d in ab_bonds:
        o = np.rint(d / a - 0.5).astype(int)
        anion = np.roll(u[..., 3:], tuple(-o), axis=(0, 1, 2))
        r = np.linalg.norm(stretch * d + anion - u[..., :3], axis=-1)
        yield tuple(o), r


def like_lengths(u, stretch=1.0):
    for axis in range(3):
        delta = np.roll(u, -1, axis=axis) - u
        yield axis, np.linalg.norm(stretch * like_bonds[axis] + delta,
                                   axis=-1)


def supercell_gap(u, stretch=1.0):
    """Gap from diagonalization with the true, nonlinear bond lengths"""
    N = u.shape[0]
    size = N**3
    site = {"c": np.full((N, N, N), gap0 + 6 * hop["c"]),
            "v": np.full((N, N, N), -6 * hop["v"])}
    for o, r in ab_lengths(u, stretch):
        f = np.exp(-onsite_decay * (r - d_ab)) - 1
        site["c"] += onsite_strength["c"] * f
        site["v"] += onsite_strength["v"] * np.roll(f, o, axis=(0, 1, 2))
    index = np.arange(size).reshape(N, N, N)
    edge = {}
    for band, part in (("c", u[..., :3]), ("v", u[..., 3:])):
        rows, cols, vals = [], [], []
        for axis, r in like_lengths(part, stretch):
            rows.append(index.ravel())
            cols.append(np.roll(index, -1, axis=axis).ravel())
            t = hop[band] * np.exp(-hop_decay * (r - a))
            vals.append(hop_sign[band] * t.ravel())
        T = coo_matrix((np.concatenate(vals), (np.concatenate(rows),
                        np.concatenate(cols))), shape=(size, size)).tocsr()
        H = (T + T.T + diags(site[band].ravel())).tocsr()
        if size <= 343:
            k = 0 if band == "c" else size - 1
            edge[band] = eigvalsh(H.toarray(), subset_by_index=[k, k])[0]
        else:
            start = 1 + 0.1 * np.cos(1.7 * np.arange(size))
            edge[band] = eigsh(H, k=1, which="SA" if band == "c" else "LA",
                               v0=start, ncv=40, tol=1e-10, maxiter=5000,
                               return_eigenvectors=False)[0]
    return edge["c"] - edge["v"]


def spring_energy(u):
    total = sum(0.5 * k_ab * ((r - d_ab)**2).sum()
                for _, r in ab_lengths(u))
    for part in (u[..., :3], u[..., 3:]):
        total += sum(0.5 * k_like * ((r - a)**2).sum()
                     for _, r in like_lengths(part))
    return total


def descriptor_deviations(q, y):
    """Deviation from thermal value of bond tensors and of dilatation
    products, for all sign patterns; no coupling strength enters"""
    A, B = y[..., :3], y[..., 3:]
    i, j = np.triu_indices(3)
    aa, bb = A[..., i] * A[..., j], B[..., i] * B[..., j]
    ab = A[..., i] * B[..., j] + A[..., j] * B[..., i]
    parts = []
    for d in like_bonds:
        c = (2 - 2 * np.cos(q @ d))[:, None, None]
        parts += [c * aa, c * bb]
    for d in ab_bonds[:4]:
        parts.append(aa + bb - np.cos(q @ d)[:, None, None] * ab)
    local, axial = dilatation_vectors(q)
    green = 1 / (6 - 2 * np.cos(q * a).sum(1))
    for near, own in ((B, A), (A, B)):
        s = (near * local[:, None, :]).sum(-1)
        t = (own * axial[:, None, :]).sum(-1)
        parts.append(np.stack([s * s, s * t, t * t], -1)
                     * green[:, None, None])
    F = np.concatenate(parts, axis=-1)
    scale = np.sqrt((F**2).mean(1)).sum(0)
    return (F - F.mean(1, keepdims=True)) / scale


def choose_signs(dev, norm2, rng, sweeps=6):
    """Repeated minimization over the sign pattern of one q at a time"""
    nq = len(dev)
    choice = rng.integers(len(sign_table), size=nq)
    total = dev[np.arange(nq), choice].sum(0)
    for _ in range(sweeps):
        for k in rng.permutation(nq):
            rest = total - dev[k, choice[k]]
            choice[k] = np.argmin(norm2[k] + 2 * (dev[k] @ rest))
            total = rest + dev[k, choice[k]]
    return choice, np.sqrt((total**2).mean())


# Thermal position distribution of one oscillator, from diagonalization
x = np.linspace(-9, 9, 501)
h = x[1] - x[0]
H_osc = (np.diag(1 / h**2 + x**2 / 2) - np.diag(np.full(500, 0.5 / h**2), 1)
         - np.diag(np.full(500, 0.5 / h**2), -1))
level, state = np.linalg.eigh(H_osc)
weight = np.exp(-(level - level[0]) / 0.8)
density = (state**2) @ weight / weight.sum()
x2, x4 = density @ x**2, density @ x**4
assert abs(x2 - 0.5 / np.tanh(0.5 / 0.8)) < 2e-3
assert abs(x4 / x2**2 - 3) < 5e-3

mass_factor = sc.hbar**2 / (2 * (a * 1e-9)**2 * sc.e * sc.m_e)
mass = {b: mass_factor / hop[b] for b in hop}
energy_gamma, W_gamma, _ = modes(gamma_q, temperature)
W_gamma, optical = W_gamma[0], energy_gamma[0, -1]
print(f"cell edge {a} nm, bond {d_ab:.4f} nm")
print(f"masses: cation {masses[0]:.0f} u, anion {masses[3]:.0f} u")
print(f"springs: unlike {k_ab:.0f}, like {k_like:.0f} eV/nm^2")
print(f"hopping: conduction {hop['c']}, valence {hop['v']} eV")
print(f"on-site strength: c {onsite_strength['c']}, "
      f"v {onsite_strength['v']} eV")
print(f"decay: on-site {onsite_decay}, hopping {hop_decay} 1/nm")
print(f"static gap {gap0} eV, temperature {temperature:.0f} K")
print(f"edge masses: c {mass['c']:.3f}, v {mass['v']:.3f} m_e")
print(f"zone-centre optical phonon {1e3 * optical:.2f} meV")

# Special cells of growing size
rng = np.random.default_rng(7)
sizes = (3, 5, 7, 9, 11, 15)
results = {}
print("thermal shift and sign errors to second order, full cell shift, meV:")
for N in sizes:
    n, q = half_grid(N)
    _, W, lam = modes(q, temperature)
    assert lam.min() > 0
    L = gap_kernel(q)
    y = np.swapaxes(W @ sign_table.T, 1, 2)
    pattern_energy = ((y @ L) * y).sum(-1)
    cross = pattern_energy - pattern_energy.mean(1, keepdims=True)
    dev = descriptor_deviations(q, y)
    norm2 = (dev**2).sum(-1)
    rows = np.arange(len(q))
    runs = [choose_signs(dev, norm2, rng) for _ in range(6)]
    errors = [2 * cross[rows, c].sum() / N**3 for c, _ in runs]
    best = int(np.argmin([score for _, score in runs]))
    common = rng.choice((-1.0, 1.0), size=len(q))[:, None]
    y0 = W_gamma.sum(1)
    u = displacement(N, n, y[rows, runs[best][0]] * common, y0)
    worst = np.argmin(cross, axis=1)
    results[N] = dict(
        thermal=thermal_shift(N, temperature), error=errors[best],
        rms=np.sqrt(np.mean(np.square(errors))),
        random=2 * np.sqrt((cross**2).mean(1).sum()) / N**3,
        aligned=2 * cross[rows, worst].sum() / N**3,
        full=supercell_gap(u) - gap0, u=u, score=runs[best][1])
    if N == sizes[-1]:
        bad = displacement(N, n, y[rows, worst] * common, y0)
        full_bad = supercell_gap(bad) - gap0
    r = results[N]
    print(f"N={N}: thermal {1e3*r['thermal']:.3f}, "
          f"special-cell gap shift {1e3*r['full']:.3f}")
    print(f"  rms sign error: special {1e3*r['rms']:.4f}, "
          f"random {1e3*r['random']:.3f}; aligned {1e3*r['aligned']:.2f}")

first, last = results[sizes[0]], results[sizes[-1]]
assert last["rms"] < first["rms"] / 5
assert last["rms"] < 0.3 * last["random"]
assert abs(last["aligned"]) > 0.5 * abs(results[7]["aligned"])
assert abs(last["aligned"]) > 10 * last["rms"]
print(f"descriptor rms: N=3 {first['score']:.2e}, "
      f"N=15 {last['score']:.2e} (no unit)")
print(f"N=15 gap shift with aligned signs {1e3*full_bad:.2f} meV")
rms_anion = np.sqrt((last["u"][..., 3:]**2).mean())
print(f"N=15 rms anion displacement per axis {rms_anion:.5f} nm")

# Modes, kernel and parity against real-space calculations
u5 = results[5]["u"]
q5 = half_grid(5)[1]
e5 = modes(q5, temperature)[0]
mean_energy = 0.25 * (2 * (e5 / np.tanh(e5 / (2*kB*temperature))).sum()
                      + 3 * optical / np.tanh(optical/(2*kB*temperature)))
measured = spring_energy(1e-3 * u5) / 1e-6
assert abs(measured / mean_energy - 1) < 1e-4
small = 0.05
frozen = (supercell_gap(small * u5) - gap0) / small**2
second = results[5]["thermal"] + results[5]["error"]
assert abs(frozen / second - 1) < 1e-2
print(f"N=5 second-order shift: formula {1e3*second:.3f}, "
      f"frozen cell {1e3*frozen:.3f} meV")
u7 = results[7]["u"]
assert abs(supercell_gap(u7) - supercell_gap(-u7)) < 1e-9

# Gaussian thermal average beyond second order, second order as control
N = 7
n, q = half_grid(N)
W, L = modes(q, temperature)[1], gap_kernel(q)
residuals, odd_parts = [], []
for trial in range(60):
    z = (rng.normal(size=(len(q), 6))
         + 1j * rng.normal(size=(len(q), 6))) / np.sqrt(2)
    y = np.einsum("qai,qi->qa", W, z)
    y0 = W_gamma @ rng.normal(size=6)
    quadratic = (2 * np.einsum("qa,qab,qb->", y.conj(), L, y).real
                 + y0 @ kernel_gamma @ y0) / N**3
    u = displacement(N, n, y, y0)
    plus, minus = supercell_gap(u), supercell_gap(-u)
    residuals.append((plus + minus) / 2 - gap0 - quadratic)
    odd_parts.append((plus - minus) / 2)
    if trial == 0:
        s = supercell_gap(small * u) + supercell_gap(-small * u)
        assert abs((s / 2 - gap0) / small**2 / quadratic - 1) < 1e-2
correction = np.mean(residuals)
stat = np.std(residuals, ddof=1) / np.sqrt(len(residuals))
odd_rms = np.sqrt(np.mean(np.square(odd_parts)))
assert odd_rms > 1e-6
sampled = results[7]["thermal"] + correction
assert abs(results[7]["full"] - sampled) < 0.15 * abs(sampled)
target = last["thermal"] + correction
assert abs(last["full"] - target) < 0.10 * abs(target)
assert abs(full_bad - target) > 3 * abs(last["full"] - target)
print(f"N=7 sampled thermal shift {1e3*sampled:.3f} "
      f"+- {1e3*stat:.3f} meV (60 pairs)")
print(f"N=7 part beyond second order {1e3*correction:.3f} meV")
print(f"N=7 rms odd part of one Gaussian cell {1e3*odd_rms:.3f} meV")

# Grid error of the second-order average
s31, s45 = (thermal_shift(M, temperature) for M in (31, 45))
limit = (45 * s45 - 31 * s31) / 14
predicted15 = limit + (s45 - limit) * 45 / 15
assert abs(predicted15 - last["thermal"]) < 0.02 * abs(limit)
print(f"second-order shift: N=31 {1e3*s31:.3f}, N=45 {1e3*s45:.3f} meV")
print(f"extrapolated second-order shift {1e3*limit:.3f} meV")
print(f"1/N law at N=15: predicted {1e3*predicted15:.3f} meV")
print(f"N=15 grid error {1e3*(last['thermal']-limit):.3f} meV")
print(f"extrapolated thermal gap {gap0 + limit:.5f} eV")
for T in (1e-3, 400.0):
    print(f"N=31 second-order shift at {T:.0f} K: "
          f"{1e3*thermal_shift(31, T):.3f} meV")

# Sizes of neglected effects
q = half_grid(31)[1]
energy, W, _ = modes(q, temperature)
occupation = 1 / np.expm1(energy / (kB * temperature))
static = dynamic = 0.0
width = 0.02
for band in ("c", "v"):
    g, depth = fan_parts(q, band)
    strength = np.einsum("qa,qai->qi", g, W)**2
    depth = depth[:, None]
    absorb = (depth - energy) / ((depth - energy)**2 + width**2)
    static -= 2 * (strength / depth).sum() / 31**3
    dynamic -= 2 * (strength / (2 * occupation + 1)
                    * ((occupation + 1) / (depth + energy)
                       + occupation * absorb)).sum() / 31**3
print(f"Fan part, N=31: static {1e3*static:.2f}, with phonon energies "
      f"{1e3*dynamic:.2f} meV")
print(f"  (broadening used {1e3*width:.0f} meV)")
rest = np.zeros((3, 3, 3, 6))
assert abs(supercell_gap(rest) - gap0) < 1e-10
deformation = (supercell_gap(rest, 1.001)
               - supercell_gap(rest, 0.999)) / (3 * np.log(1.001 / 0.999))
formula = (-8 * onsite_decay * d_ab
           * (onsite_strength["c"] - onsite_strength["v"])
           + 6 * hop_decay * a * (hop["c"] + hop["v"])) / 3
assert abs(deformation / formula - 1) < 1e-3
expansion = 1.2e-5
print(f"gap deformation potential dEg/dlnV {deformation:.2f} eV")
print(f"rough volume expansion {expansion:.1e} 1/K gives "
      f"{1e3*deformation*expansion*temperature:.1f} meV")
eps_fast, eps_static = 4.0, 12.0
rydberg = sc.physical_constants["Rydberg constant times hc in eV"][0]
alpha = {b: (1 / eps_fast - 1 / eps_static)
         * np.sqrt(rydberg * mass[b] / optical) for b in mass}
polar = -sum(alpha.values()) * optical
print(f"rough permittivities: fast {eps_fast}, static {eps_static}")
print(f"polar coupling alpha: c {alpha['c']:.2f}, v {alpha['v']:.2f}")
print(f"weak-coupling polar gap shift at 0 K {1e3*polar:.0f} meV")
print("every check passed")
```

It prints:

```
cell edge 0.33 nm, bond 0.2858 nm
masses: cation 120 u, anion 32 u
springs: unlike 400, like 200 eV/nm^2
hopping: conduction 1.3, valence 0.3 eV
on-site strength: c 3.0, v -2.0 eV
decay: on-site 5.0, hopping 6.0 1/nm
static gap 3.6 eV, temperature 300 K
edge masses: c 0.269, v 1.166 m_e
zone-centre optical phonon 42.01 meV
thermal shift and sign errors to second order, full cell shift, meV:
N=3: thermal -33.798, special-cell gap shift -33.138
  rms sign error: special 0.6258, random 3.919; aligned -18.09
N=5: thermal -36.810, special-cell gap shift -36.789
  rms sign error: special 0.3155, random 2.379; aligned -28.54
N=7: thermal -37.703, special-cell gap shift -37.930
  rms sign error: special 0.2253, random 1.577; aligned -32.93
N=9: thermal -38.144, special-cell gap shift -38.450
  rms sign error: special 0.1041, random 1.109; aligned -34.94
N=11: thermal -38.411, special-cell gap shift -38.572
  rms sign error: special 0.0716, random 0.838; aligned -37.04
N=15: thermal -38.721, special-cell gap shift -38.929
  rms sign error: special 0.0103, random 0.535; aligned -39.15
descriptor rms: N=3 9.50e-02, N=15 6.03e-04 (no unit)
N=15 gap shift with aligned signs -78.84 meV
N=15 rms anion displacement per axis 0.00561 nm
N=5 second-order shift: formula -36.762, frozen cell -36.762 meV
N=7 sampled thermal shift -37.874 +- 0.010 meV (60 pairs)
N=7 part beyond second order -0.170 meV
N=7 rms odd part of one Gaussian cell 0.319 meV
second-order shift: N=31 -39.150, N=45 -39.273 meV
extrapolated second-order shift -39.545 meV
1/N law at N=15: predicted -38.727 meV
N=15 grid error 0.824 meV
extrapolated thermal gap 3.56045 eV
N=31 second-order shift at 0 K: -17.097 meV
N=31 second-order shift at 400 K: -50.371 meV
Fan part, N=31: static -24.46, with phonon energies -24.05 meV
  (broadening used 20 meV)
gap deformation potential dEg/dlnV -12.72 eV
rough volume expansion 1.2e-05 1/K gives -45.8 meV
rough permittivities: fast 4.0, static 12.0
polar coupling alpha: c 1.56, v 3.24
weak-coupling polar gap shift at 0 K -201 meV
every check passed
```
